# Grain-size advantage of a subtractive over a damascene Ru line

## Problem

I compare two Ru lines with the same metal cross-section, of width $w$ = 15 nm and height $h$ = 30 nm, and the same length $L$ = 10 µm. The subtractive line is etched from a blanket film whose grain boundaries have a mean spacing $D_f$ = 40 nm along the line direction, and I assume that the etch leaves this spacing unchanged. The damascene line is grown in a trench, and I assume that its mean boundary spacing equals $w$. In both lines the metal carries the whole current.

I represent Ru by a model metal with a degenerate electron gas, a spherical Fermi surface and four assumed parameters, common to both lines. All numerical results belong to this model. Resistivities are given in Ω nm, which is the same unit as nΩ m.

| Assumed parameter | Symbol | Value |
|---|---|---|
| Bulk resistivity | $\rho_0$ | 80 Ω nm |
| Bulk mean free path | $\lambda$ | 6 nm |
| Reflection probability of a grain boundary | $R$ | 0.3 |
| Specular fraction of wall reflections | $p$ | 0 |

The grain boundaries are planes normal to the line axis, and successive reflections add incoherently. Each boundary reflects an electron specularly with probability $R$, independent of the angle of incidence, and otherwise transmits it undeflected. I treat the boundaries as spread uniformly along the line: for each direction of motion, the net flux through a boundary is taken equal to its average over the length. A wall reflects the fraction $p$ specularly and the rest diffusely.

The tasks are:

1. Derive the resistivity of a line with boundary spacing $D$ to first order in $\lambda/D$, $\lambda/w$ and $\lambda/h$.
2. Find the resistivity saving of the subtractive line and the condition for it to be positive.
3. Evaluate the two resistivities, the saving and the two line resistances.
4. Find the boundary reflection probability in the subtractive line that would cancel the saving.
5. Compare the linearised saving with the unlinearised solution of the same model.

## Solution

### 1. Resistivity to first order

**Transport equation.** I put $x$ along the line, $y$ across its width and $z$ along its height. The unit vector $\mathbf n$ gives the direction of an electron's velocity, and $\mu=|n_x|$. I write the distribution as $f=f_0+g\,(-\partial f_0/\partial\varepsilon)$, where $f_0$ is the equilibrium distribution and $\varepsilon$ the electron energy, so that $g$ is an energy. With carrier charge $q$ and mean field $E$ along $x$, and with local variations of the electrostatic potential absorbed in $g$, the stationary Boltzmann equation in the relaxation-time approximation reads, to linear order in $E$,

$$\mathbf n\cdot\nabla g+\frac{g-\bar g}{\lambda}=qE\,n_x .$$

Here $\bar g$ is the average of $g$ over directions. I pair the two directions that have $n_x=\pm\mu$ and the same transverse part $\mathbf n_\perp$, call their values $g_\pm$, and define

$$a=\frac{g_+-g_-}{2},\qquad s=\frac{g_++g_-}{2}.$$

Half the difference of the two Boltzmann equations no longer contains $\bar g$:

$$\mu\frac{\partial s}{\partial x}+\mathbf n_\perp\cdot\nabla_\perp a+\frac{a}{\lambda}=qE\mu . \tag{1}$$

The current density is proportional to the average of $\mu a$. An unbounded single crystal has $a=qE\lambda\mu$ and resistivity $\rho_0$, and the directional average of $\mu^2$ is $1/3$. This fixes the normalisation:

$$\frac{\rho_0}{\rho}=\frac{3\langle\mu a\rangle}{qE\lambda}, \tag{2}$$

where the brackets average over directions and over the metal volume.

**One boundary.** Let $u$ be the value of $g_+$ arriving from the left and $v$ the value of $g_-$ arriving from the right. The outgoing values are $(1-R)u+Rv$ on the right and $Ru+(1-R)v$ on the left. On both sides I then find $a=(1-R)(u-v)/2$, so the net flux is continuous. The even part drops across the boundary by

$$s_{\rm left}-s_{\rm right}=R\,(u-v)=\frac{2R}{1-R}\,a .$$

**Many boundaries.** In a long line $s$ stays bounded, so its smooth rise inside the grains balances the drops at the boundaries. There are $1/D$ boundaries per unit length, and by my premise $a$ at a boundary equals its length average. The mean of $\partial s/\partial x$ inside the grains is therefore $2Ra/[(1-R)D]$. From here on $a$ denotes the length average, and Eq. (1) becomes

$$\mathbf n_\perp\cdot\nabla_\perp a+\frac{a}{\Lambda}=qE\mu,\qquad \Lambda=\frac{\lambda}{1+2\alpha\mu},\qquad \alpha=\frac{\lambda}{D}\,\frac{R}{1-R}. \tag{3}$$

The boundaries thus replace $\lambda$ by a shorter, direction-dependent length $\Lambda$. Without walls the solution is $a=qE\Lambda\mu$, and Eq. (2) gives

$$\frac{\rho_0}{\rho}=G(\alpha)=3\int_0^1\frac{\mu^2\,d\mu}{1+2\alpha\mu}=\frac{3}{8\alpha^3}\left[2\alpha^2-2\alpha+\ln(1+2\alpha)\right]. \tag{4}$$

Expanding the integrand yields $G=1-\tfrac32\alpha+\tfrac{12}{5}\alpha^2-\dots$, whose reciprocal is

$$\frac{\rho}{\rho_0}=1+\frac32\alpha-\frac{3}{20}\alpha^2+\dots \tag{5}$$

I keep the linear term $\tfrac32\alpha$, which is the linearised Mayadas–Shatzkes form.

**Walls.** The wall correction is itself of first order in $\lambda$, so I may set $\Lambda=\lambda$ in it and treat each wall as an isolated plane. Take the wall at $z=0$, with metal at $z>0$. Electrons arrive with the bulk value $qE\lambda\mu$. The diffusely reflected ones leave with no preference for $\pm x$ and contribute nothing to $a$, so the outgoing value is $p$ times the incoming one. For $n_z>0$, Eq. (3) then gives

$$a=qE\lambda\mu\left[1-(1-p)\,e^{-z/(\lambda n_z)}\right].$$

The exponential integrates over $z$ to $\lambda n_z$. By Eq. (2), the missing current equals the bulk current of a layer of thickness $\delta$. With $n_z=\cos\vartheta$ and $n_x=\sin\vartheta\cos\psi$,

$$\delta=\frac{3(1-p)\lambda}{4\pi}\int_0^{2\pi}\!\cos^2\psi\,d\psi\int_0^{\pi/2}\!\sin^3\vartheta\cos\vartheta\,d\vartheta=\frac{3}{16}(1-p)\lambda .$$

A line of perimeter $P$ and area $A$ loses the fraction $\delta P/A$ of its conductance. For the rectangle $P/A=2(1/w+1/h)$. Adding the two first-order corrections, I obtain

$$\rho(D)=\rho_0+\frac38\,\rho_0\lambda\,(1-p)\left(\frac1w+\frac1h\right)+\frac32\,\rho_0\lambda\,\frac{R}{1-R}\,\frac1D . \tag{6}$$

### 2. The saving and its sign

The damascene resistivity is $\rho_d=\rho(w)$ and the subtractive resistivity is $\rho_s=\rho(D_f)$. The bulk terms are equal. The wall terms are equal because the lines share $p$ and the ratio $P/A$. Their difference is therefore

$$\boxed{\;\Delta\rho=\rho_d-\rho_s=\frac32\,\rho_0\lambda\,\frac{R}{1-R}\left(\frac1w-\frac1{D_f}\right)\;} \tag{7}$$

This holds to first order in $\lambda/w$, $\lambda/h$ and $\alpha$, for uniformly spread boundaries and equal $\rho_0$, $\lambda$, $R$, $p$ and cross-section. For two lines of equal area but different perimeters $P_d$ and $P_s$, the wall terms would add $\tfrac{3}{16}\rho_0\lambda(1-p)(P_d-P_s)/A$ to it.

For $0<R<1$ the prefactor

$$K=\frac32\,\rho_0\lambda\,\frac{R}{1-R}$$

is positive. The saving is then positive if and only if $D_f>w$. It vanishes at $D_f=w$, and for $D_f<w$ the damascene line has the lower resistivity. Neither $h$ nor $p$ appears in Eq. (7), and the bulk metal enters through the product $\rho_0\lambda$.

### 3. Numbers

The two factors that make up the prefactor are

$$\rho_0\lambda=(80\ \Omega\,\text{nm})(6\ \text{nm})=480\ \Omega\,\text{nm}^2,\qquad \frac{R}{1-R}=0.429,$$

so $K$ = 309 Ω nm². The difference between the boundary densities is

$$\frac1w-\frac1{D_f}=\frac{1}{15\ \text{nm}}-\frac{1}{40\ \text{nm}}=0.0417\ \text{nm}^{-1}.$$

Equation (7) gives

$$\Delta\rho=(309\ \Omega\,\text{nm}^2)(0.0417\ \text{nm}^{-1})=12.9\ \Omega\,\text{nm}.$$

For the separate resistivities I also need the wall term of Eq. (6). With $p$ = 0 it is

$$\frac38\,(480\ \Omega\,\text{nm}^2)\left(\frac{1}{15\ \text{nm}}+\frac{1}{30\ \text{nm}}\right)=18\ \Omega\,\text{nm}.$$

| Contribution (Ω nm) | Damascene, $D=w$ | Subtractive, $D=D_f$ |
|---|---|---|
| Bulk | 80.0 | 80.0 |
| Walls | 18.0 | 18.0 |
| Grain boundaries, $K/D$ | 20.6 | 7.7 |
| Total | 118.6 | 105.7 |

The metal area is $A=wh$ = 450 nm², so $L/A$ = 22.2 nm⁻¹. The line resistances $\rho L/A$ are 2635 Ω for the damascene line and 2349 Ω for the subtractive line. Their difference is

$$\Delta\rho\,\frac LA=(12.9\ \Omega\,\text{nm})(22.2\ \text{nm}^{-1})=286\ \Omega,$$

or 10.8 % of the damascene resistance. At equal capacitance, the resistance–capacitance product falls by the same fraction.

Writing Eq. (7) as $\Delta\rho=(K/w)(1-w/D_f)$, I see that a coarser film can raise the saving at most to $K/w$ = 20.6 Ω nm, the whole boundary term of the damascene line. The given film already delivers 62.5 % of this limit.

With the film held fixed, the saving decreases as the lines widen. It is 4.63 Ω nm at a width of 25 nm, passes through zero at 40 nm, and is −2.57 Ω nm at 60 nm.

### 4. Reflection probability that cancels the saving

I now let the subtractive line have its own reflection probability $R_s$, while the damascene line keeps $R$. By Eq. (6) the resistivities are equal when the two lines have the same $\alpha$:

$$\frac{1}{D_f}\,\frac{R_s}{1-R_s}=\frac1w\,\frac{R}{1-R}.$$

Solving for $R_s$, I find

$$R_s=\frac{R\,D_f}{(1-R)\,w+R\,D_f}=\frac{12\ \text{nm}}{22.5\ \text{nm}}=0.533. \tag{8}$$

Because $R_s/(1-R_s)$ increases with $R_s$, the subtractive line keeps an advantage for any reflection probability below this value. Equation (3) contains $D$ and $R$ through $\alpha$ alone, so Eq. (8) also holds without linearisation.

### 5. Comparison with the unlinearised model

The expansion parameters are $\alpha_d$ = 0.171 for the damascene line, $\alpha_s$ = 0.0643 for the subtractive line, $\lambda/w$ = 0.400 and $\lambda/h$ = 0.200. To find what the higher orders contribute, I solve Eq. (3) in the rectangle for the assumed diffuse walls, $p=0$.

An electron leaves a wall with $a=0$. After a path of length $\ell_w$ it has

$$a=qE\mu\int_0^{\ell_w}e^{-\ell/\Lambda}\,d\ell . \tag{9}$$

For a given direction, the fraction of the cross-section in which $\ell_w$ exceeds $\ell$ is $(1-\ell|n_y|/w)(1-\ell|n_z|/h)$, up to the length at which the first of these factors reaches zero. Let $\xi$ be the larger and $\eta$ the smaller of the two numbers $\Lambda|n_y|/w$ and $\Lambda|n_z|/h$. With $t=\ell/\Lambda$, the average of $a$ over the cross-section is $qE\mu\Lambda J$, where

$$J=\int_0^{1/\xi}e^{-t}(1-\xi t)(1-\eta t)\,dt=1-\xi-\eta+2\xi\eta+(\xi-\eta-2\xi\eta)\,e^{-1/\xi}.$$

I insert this in Eq. (2) with $\mu=\cos\theta$, $n_y=\sin\theta\cos\varphi$ and $n_z=\sin\theta\sin\varphi$. The eight octants contribute equally, so

$$\frac{\rho_0}{\rho}=\frac6\pi\int_0^{\pi/2}\!d\theta\,\frac{\sin\theta\cos^2\theta}{1+2\alpha\cos\theta}\int_0^{\pi/2}\!J\,d\varphi . \tag{10}$$

Setting $J=1$ returns Eq. (4), and expanding to first order in $\lambda$ returns Eq. (6) with $p=0$. Numerical integration for the two lines gives the second row below.

| Method | $\rho_d$ (Ω nm) | $\rho_s$ (Ω nm) | $\Delta\rho$ (Ω nm) |
|---|---|---|---|
| First order, Eq. (6) | 118.57 | 105.71 | 12.86 |
| Unlinearised, Eq. (10) | 121.08 | 108.19 | 12.89 |

The first-order formula underestimates the damascene resistivity by 2.51 Ω nm and the subtractive one by 2.48 Ω nm. These errors largely cancel in the difference, and the two values of the saving differ by 0.24 % of the unlinearised one. With the walls removed, Eq. (4) gives a saving of 12.61 Ω nm, smaller than that from Eq. (10). The cancellation of the wall terms in Eq. (7) is thus a first-order property.

The sign condition survives beyond first order. For $\mu>0$, increasing $\alpha$ shortens $\Lambda$ and lowers the integrand of Eq. (9) at every $\ell>0$, so $\rho$ increases strictly with $\alpha$. At equal $R$ and equal cross-section, the unlinearised model therefore also gives $\rho_s<\rho_d$ if and only if $D_f>w$.